# Dilute Solute Self-Interaction from Pair Counting and from Concentration Fluctuations: a program that tests the result

```python
"""
Result under test: for a substitutional solute B in A on a rigid lattice,
    epsilon = d ln(gamma_B)/dx at x -> 0 = z * (1 - exp(-E/kT)).
x: site fraction of B; gamma_B: activity coefficient, 1 at infinite dilution;
z: number of nearest neighbours; E: energy of a neighbouring B-B pair minus
that of a separated pair (negative = attraction); f = exp(-E/kT) - 1;
lam: exchange fugacity of B for A, scaled so that lam/x -> 1 at x -> 0;
p: logarithm of the partition function per site, equal to -ln(activity of A);
ln gamma_B = g1*x + g2*x^2 + g3*x^3 + ..., so g1 is epsilon;
Phi = 1 + d ln(gamma_B)/d ln(x) is the thermodynamic factor.
Energies are in eV. The example parameters are rough model values.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import Boltzmann, elementary_charge

K_EV = Boltzmann / elementary_charge


def epsilon_formula(z, energy, kt):
    return z * (1.0 - np.exp(-energy / kt))


def torus_adjacency(vectors, length):
    """Neighbour matrix of a periodic crystal in primitive coordinates."""
    dim = len(vectors[0])
    sites = list(itertools.product(range(length), repeat=dim))
    index = {site: i for i, site in enumerate(sites)}
    adjacency = np.zeros((len(sites), len(sites)))
    for site in sites:
        for vec in vectors:
            other = tuple((s + v) % length for s, v in zip(site, vec))
            adjacency[index[site], index[other]] = 1.0
    return adjacency


def pair_weights(shells, energies, kt):
    """Boltzmann weights of solute pairs; double occupation has weight 0."""
    weights = np.ones_like(shells[0])
    for shell, energy in zip(shells, energies):
        weights[shell > 0] = np.exp(-energy / kt)
    np.fill_diagonal(weights, 0.0)
    return weights


def series_from_counting(w):
    """g1, g2, g3 from explicit sums over one to four solutes."""
    n = len(w)
    z1 = float(n)
    z2 = w.sum() / 2
    z3 = np.trace(w @ w @ w) / 6
    z4 = 0.0
    for j in range(n):
        v = w[0] * w[j]
        z4 += w[0, j] * (v @ w @ v)
    z4 *= n / 24
    # Coefficients of the logarithm of the partition function per site
    b2 = (z2 - z1**2 / 2) / n
    b3 = (z3 - z1 * z2 + z1**3 / 3) / n
    b4 = (z4 - z1 * z3 - z2**2 / 2 + z1**2 * z2 - z1**4 / 4) / n
    # Inversion of x(lam): lam = x*(1 + a1*x + a2*x^2 + a3*x^3)
    c2, c3, c4 = 2 * b2, 3 * b3, 4 * b4
    a1 = -c2
    a2 = 2 * c2**2 - c3
    a3 = -5 * c2**3 + 5 * c2 * c3 - c4
    log1 = a1
    log2 = a2 - a1**2 / 2
    log3 = a3 - a1 * a2 + a1**3 / 3
    p2 = a1 + b2
    p3 = a2 + 2 * a1 * b2 + b3
    return np.array([log1 - 1.0, log2 - p2, log3 - p3])


def transfer_solution(bond_matrix, occupation, width, lam, pairs=None):
    """x, ln gamma_B, ln gamma_A and in-row pairs per site, no expansion."""
    matrix = bond_matrix * lam**occupation[None, :]
    right = np.ones(len(matrix))
    left = np.ones(len(matrix))
    for _ in range(200):
        right = matrix @ right
        eigenvalue = right[0]
        right = right / right[0]
        left = left @ matrix
        left = left / left[0]
    prob = left * right / (left @ right)
    x = prob @ occupation / width
    p = np.log(eigenvalue) / width
    pair_density = 0.0 if pairs is None else prob @ pairs / width
    return x, np.log(lam / x) - p, -p - np.log1p(-x), pair_density


def dilute_coefficients(bond_matrix, occupation, width):
    """g1 and g2 from two very dilute transfer-matrix solutions."""
    xa, ga, _, _ = transfer_solution(bond_matrix, occupation, width, 1e-5)
    xb, gb, _, _ = transfer_solution(bond_matrix, occupation, width, 5e-6)
    sa, sb = ga / xa, gb / xb
    return (sb * xa - sa * xb) / (xa - xb), (sa - sb) / (xa - xb)


# Example parameters: rough model values, not fitted to a real alloy
T = 1273.0
E = 0.10
kT = K_EV * T

# Neighbour shells of fcc found from Cartesian distances
cell = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
near = {1: [], 2: []}
for vec in itertools.product((-1, 0, 1), repeat=3):
    d2 = np.sum((np.array(vec) @ cell) ** 2)
    if abs(d2 - 0.5) < 1e-9:
        near[1].append(vec)
    elif abs(d2 - 1.0) < 1e-9:
        near[2].append(vec)
z, z_second = len(near[1]), len(near[2])
fcc1 = torus_adjacency(near[1], 5)
fcc2 = torus_adjacency(near[2], 5)
common = (fcc1 @ fcc1)[fcc1 > 0]
assert np.ptp(common) == 0
t = int(round(common[0]))

# Test: bond energies reduce to a one-solute term and a pair energy
rng = np.random.default_rng(3)
e_aa, e_ab, e_bb = -0.71, -0.83, -0.64
for _ in range(5):
    occ = (rng.random(len(fcc1)) < 0.3).astype(float)
    vac = 1.0 - occ
    direct = (e_aa * (vac @ fcc1 @ vac) / 2 + e_ab * (occ @ fcc1 @ vac)
              + e_bb * (occ @ fcc1 @ occ) / 2)
    reduced = (e_aa * fcc1.sum() / 2 + occ.sum() * z * (e_ab - e_aa)
               + (e_aa + e_bb - 2 * e_ab) * (occ @ fcc1 @ occ) / 2)
    assert abs(direct - reduced) < 1e-9

# Test: explicit fcc sums against the formulas, both signs of E
fcc_series = {}
for energy in (E, -E, 0.0):
    f = np.exp(-energy / kT) - 1
    g = series_from_counting(pair_weights([fcc1], [energy], kT))
    fcc_series[energy] = g
    assert abs(g[0] - epsilon_formula(z, energy, kT)) < 1e-8
    g2_formula = (z * f + 3 * z * f**2 - z * t * f**3) / 2
    assert abs(g[1] - g2_formula) < 1e-6
assert np.max(np.abs(fcc_series[0.0])) < 1e-4  # cancellation of large sums

# Test: a second shell adds its own term to the slope
E_second = -0.02
eps_two = epsilon_formula(z, E, kT) + epsilon_formula(z_second, E_second, kT)
g_two = series_from_counting(pair_weights([fcc1, fcc2], [E, E_second], kT))
assert abs(g_two[0] - eps_two) < 1e-8

# Test: square-lattice strip, solved without a dilute expansion
width = 6
rows = np.array(list(itertools.product((0, 1), repeat=width)), dtype=float)
row_occ = rows.sum(axis=1)
row_pairs = (rows * np.roll(rows, 1, axis=1)).sum(axis=1)
square = torus_adjacency([(1, 0), (-1, 0), (0, 1), (0, -1)], 5)
strip_slope, strip_pair = {}, {}
for energy in (E, -E):
    bonds = np.exp(-energy / kT * (rows @ rows.T + row_pairs[None, :]))
    slope, _ = dilute_coefficients(bonds, row_occ, width)
    strip_slope[energy] = slope
    assert abs(slope - epsilon_formula(4, energy, kT)) < 1e-6
    # Neighbour pair probability relative to random mixing
    xd, _, _, pd = transfer_solution(bonds, row_occ, width, 1e-5, row_pairs)
    strip_pair[energy] = pd / xd**2
    assert abs(strip_pair[energy] / np.exp(-energy / kT) - 1) < 1e-3
    # Series from counting against the strip at finite concentration
    g = series_from_counting(pair_weights([square], [energy], kT))
    xm, gm, _, _ = transfer_solution(bonds, row_occ, width, 2e-3)
    assert abs(gm - (g[0] * xm + g[1] * xm**2 + g[2] * xm**3)) < 2e-8
    # Gibbs-Duhem relation and thermodynamic factor by finite differences
    xl, bl, al, _ = transfer_solution(bonds, row_occ, width, 2e-3 * 0.999)
    xh, bh, ah, _ = transfer_solution(bonds, row_occ, width, 2e-3 * 1.001)
    part_b = xm * (bh - bl)
    assert abs(part_b + (1 - xm) * (ah - al)) < 1e-4 * abs(part_b)
    phi_strip = 1 + (bh - bl) / np.log(xh / xl)
    phi_series = 1 + g[0] * xm + 2 * g[1] * xm**2 + 3 * g[2] * xm**3
    assert abs(phi_strip - phi_series) < 1e-6

# Test: a triplet energy on a chain changes g2 but not the slope
E_triplet = 0.05
chain = {}
states = list(itertools.product((0, 1), repeat=2))
last = np.array([s[1] for s in states], dtype=float)
for e3 in (0.0, E_triplet):
    m = np.zeros((4, 4))
    for i, (a, b) in enumerate(states):
        for j, (b_next, c) in enumerate(states):
            if b == b_next:
                m[i, j] = np.exp(-(E * b * c + e3 * a * b * c) / kT)
    chain[e3] = dilute_coefficients(m, last, 1)
    assert abs(chain[e3][0] - epsilon_formula(2, E, kT)) < 1e-6
triplet_factor = np.exp(-E_triplet / kT) - 1
shift_chain = chain[E_triplet][1] - chain[0.0][1]
assert abs(shift_chain + 3 * np.exp(-2 * E / kT) * triplet_factor) < 5e-3

# Test: slope of the random-mixing model from its mean energy per site
xs, zs, us = sp.symbols("x z u", positive=True)  # u stands for E/kT
g_excess = zs * us * xs**2 / 2
ln_gamma_random = g_excess + (1 - xs) * sp.diff(g_excess, xs)
slope_random = sp.diff(ln_gamma_random, xs).subs(xs, 0)
eps_random = float(slope_random.subs({zs: z, us: E / kT}))
assert abs(eps_random - z * E / kT) < 1e-10
weak = 1e-4 * kT
assert abs(epsilon_formula(z, weak, kT) / (z * weak / kT) - 1) < 1e-4

# Sizes of neglected effects, from assumed rough magnitudes
eps = epsilon_formula(z, E, kT)
entropy_k = 0.2   # pair vibrational entropy in units of k
E_error = 0.02    # assumed variation of E in eV
E_vacancy = 1.6   # vacancy formation energy in eV
eps_entropy = epsilon_formula(z, E - entropy_k * kT, kT)
eps_low = epsilon_formula(z, E - E_error, kT)
eps_high = epsilon_formula(z, E + E_error, kT)
triangles = z * t / 6
g2_shift = -3 * triangles * np.exp(-3 * E / kT) * triplet_factor
vacancies = np.exp(-E_vacancy / kT)

print(f"Temperature: {T:.0f} K;  kT: {kT:.5f} eV")
print(f"Nearest neighbours z (fcc): {z};  common neighbours t: {t}")
print(f"Pair energy E (rough model value): {E:+.2f} eV")
print(f"E/kT: {E / kT:.4f};  exp(-E/kT): {np.exp(-E / kT):.4f}")
print(f"epsilon, formula: {eps:.4f} (dimensionless)")
print(f"epsilon, explicit fcc sums: {fcc_series[E][0]:.4f}")
print(f"epsilon, random mixing zE/kT: {eps_random:.4f}")
print(f"epsilon for E = {-E:+.2f} eV: {epsilon_formula(z, -E, kT):.4f}")
for temp in (1073.0, 1473.0):
    value = epsilon_formula(z, E, K_EV * temp)
    print(f"epsilon for E = {E:+.2f} eV at {temp:.0f} K: {value:.4f}")
for energy in (E, -E):
    print(f"Square strip, E = {energy:+.2f} eV: slope "
          f"{strip_slope[energy]:.5f}, formula "
          f"{epsilon_formula(4, energy, kT):.5f}")
    print(f"  pair probability/x^2: {strip_pair[energy]:.4f}, "
          f"exp(-E/kT): {np.exp(-energy / kT):.4f}")
print(f"Chain slope without / with triplet energy: "
      f"{chain[0.0][0]:.5f} / {chain[E_triplet][0]:.5f}")
print(f"Chain g2 without / with triplet energy: "
      f"{chain[0.0][1]:.3f} / {chain[E_triplet][1]:.3f}")
for energy in (E, -E):
    g = fcc_series[energy]
    print(f"fcc, E = {energy:+.2f} eV: g2 = {g[1]:.3f}, g3 = {g[2]:.2f}")
g = fcc_series[E]
for x in (0.02, 0.05):
    terms = g * x ** np.arange(1, 4)
    phi_terms = terms * np.arange(1, 4)
    print(f"x = {x:.2f}, E = {E:+.2f} eV: terms of ln gamma_B: "
          f"{terms[0]:.5f}, {terms[1]:.5f}, {terms[2]:.5f}")
    print(f"  gamma_B, first order: {np.exp(terms[0]):.4f}; "
          f"three terms: {np.exp(terms.sum()):.4f}")
    print(f"  Phi, first order: {1 + phi_terms[0]:.4f}; "
          f"three terms: {1 + phi_terms.sum():.4f}")
print("Neglected effects (assumed rough magnitudes):")
print(f"  second shell, {z_second} sites at {E_second:+.2f} eV: "
      f"epsilon {eps_two:.3f}, change {eps_two - eps:+.3f}")
print(f"  pair entropy {entropy_k:+.1f} k: epsilon {eps_entropy:.3f}, "
      f"change {eps_entropy - eps:+.3f}")
print(f"  E lower / higher by {E_error:.2f} eV: epsilon "
      f"{eps_low:.3f} / {eps_high:.3f}")
print(f"  triplet energy {E_triplet:+.2f} eV: g2 change {g2_shift:+.3f}, "
      f"ln gamma_B change at x = 0.02: {g2_shift * 0.02**2:+.6f}")
print(f"  vacancy fraction without entropy at {E_vacancy:.1f} eV: {vacancies:.1e}")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 1273 K;  kT: 0.10970 eV
Nearest neighbours z (fcc): 12;  common neighbours t: 4
Pair energy E (rough model value): +0.10 eV
E/kT: 0.9116;  exp(-E/kT): 0.4019
epsilon, formula: 7.1774 (dimensionless)
epsilon, explicit fcc sums: 7.1774
epsilon, random mixing zE/kT: 10.9391
epsilon for E = -0.10 eV: -17.8593
epsilon for E = +0.10 eV at 1073 K: 7.9310
epsilon for E = +0.10 eV at 1473 K: 6.5420
Square strip, E = +0.10 eV: slope 2.39246, formula 2.39246
  pair probability/x^2: 0.4019, exp(-E/kT): 0.4019
Square strip, E = -0.10 eV: slope -5.95309, formula -5.95309
  pair probability/x^2: 2.4882, exp(-E/kT): 2.4883
Chain slope without / with triplet energy: 1.19623 / 1.19623
Chain g2 without / with triplet energy: 0.475 / 0.652
fcc, E = +0.10 eV: g2 = 7.986, g3 = -5.66
fcc, E = -0.10 eV: g2 = -30.316, g3 = -659.80
x = 0.02, E = +0.10 eV: terms of ln gamma_B: 0.14355, 0.00319, -0.00005
  gamma_B, first order: 1.1544; three terms: 1.1580
  Phi, first order: 1.1435; three terms: 1.1498
x = 0.05, E = +0.10 eV: terms of ln gamma_B: 0.35887, 0.01996, -0.00071
  gamma_B, first order: 1.4317; three terms: 1.4595
  Phi, first order: 1.3589; three terms: 1.3967
Neglected effects (assumed rough magnitudes):
  second shell, 6 sites at -0.02 eV: epsilon 5.977, change -1.200
  pair entropy +0.2 k: epsilon 6.110, change -1.068
  E lower / higher by 0.02 eV: epsilon 6.213 / 7.981
  triplet energy +0.05 eV: g2 change +0.570, ln gamma_B change at x = 0.02: +0.000228
  vacancy fraction without entropy at 1.6 eV: 4.6e-07
ALL CHECKS PASSED
```
